## Conventions and the result

I consider a homogeneous film in which electrons diffuse in two dimensions, with diffusion constant $D$ and elastic scattering time $\tau$. The density of states per spin and per area is $\nu$, and the Einstein relation gives the sheet resistance through $1/R_\square=2e^2\nu D$. I measure disorder by

$$t=\frac{e^2R_\square}{2\pi^2\hbar}=\frac{1}{4\pi^2\hbar\nu D},\qquad g=\frac{h}{e^2R_\square}=\frac{1}{\pi t},\qquad a=\sqrt{\frac t2}.$$

Let $T_{c0}$ be the transition temperature at $t\to0$, and let $L=\ln(\hbar/k_BT_{c0}\tau)$. I want to derive Finkel'stein's formula,

$$\ln\frac{T_c}{T_{c0}}=L-\sqrt{\frac2t}\;\operatorname{artanh}\!\left(L\sqrt{\frac t2}\right).\tag{1}$$

I work to logarithmic accuracy: $L\gg1$ and $t\ll1$ at fixed $tL^2$, with constants dropped beside large logarithms. In the derivations $\hbar=k_B=1$, and a positive coupling is repulsive.

For a wave vector $q$ I write $z=Dq^2$, so that $\int d^2q/(2\pi)^2=\int dz/(4\pi D)$. The bare Coulomb interaction $V_0(q)$ is treated explicitly for $z<1/\tau$, where I assume $\nu V_0\gg1$. The phonon attraction and the Coulomb scattering at larger $q$ are lumped into one dimensionless pair coupling $\gamma_0<0$, constant at energies below $1/\tau$.

## Route 1: eigenstates and the Cooper-channel flow

### The pair-hopping amplitude

With time-reversal symmetry and no spin-orbit coupling, the one-electron eigenfunctions $\psi_\alpha$ of the disordered film can be chosen real. Their energies $\xi_\alpha$ are counted from the Fermi level, and the film has area $A$. I keep the part of the interaction that moves a singlet pair from one orbital to another:

$$\mathcal H=\sum_{\alpha\sigma}\xi_\alpha c^\dagger_{\alpha\sigma}c_{\alpha\sigma}+\sum_{\alpha\beta}M_{\alpha\beta}\,c^\dagger_{\alpha\uparrow}c^\dagger_{\alpha\downarrow}c_{\beta\downarrow}c_{\beta\uparrow}.$$

The Coulomb part of $M_{\alpha\beta}$ is the interaction of the overlap density $\psi_\alpha\psi_\beta$ with itself,

$$M^C_{\alpha\beta}=\int\frac{d^2q}{(2\pi)^2}\,V(q)\,\left|\langle\alpha|e^{i\mathbf q\cdot\mathbf r}|\beta\rangle\right|^2 .$$

For $V$ I take the statically screened interaction, $V=V_0/(1+2\nu V_0)\to1/(2\nu)$. The electron charge has dropped out of it.

Diffusion fixes the matrix elements. The autocorrelation of $e^{i\mathbf q\cdot\mathbf r}$ for a diffusing particle decays with time $u$ as $e^{-z|u|}$. Written in eigenstates, with a bar for the disorder average, this reads

$$\overline{\sum_\beta\left|\langle\alpha|e^{i\mathbf q\cdot\mathbf r}|\beta\rangle\right|^2e^{i(\xi_\alpha-\xi_\beta)u}}=e^{-z|u|}.$$

I replace the sum by $\nu A\int d\omega$, with $\omega=\xi_\alpha-\xi_\beta$, and invert the Fourier transform:

$$\nu A\,\overline{\left|\langle\alpha|e^{i\mathbf q\cdot\mathbf r}|\beta\rangle\right|^2}=\frac1\pi\,\frac{z}{z^2+\omega^2}.$$

The dimensionless pair amplitude $K=\nu A\overline M$ is therefore

$$K=\gamma_0+\frac1{2\nu}\int_0^{1/\tau}\frac{dz}{4\pi D}\,\frac{z}{\pi(z^2+\omega^2)}=\gamma_0+\frac t4\ln\!\left(1+\frac1{\omega^2\tau^2}\right).$$

For $|\omega|\tau\ll1$ this is $\gamma_0+a^2\ln(1/|\omega|\tau)$. The closer two levels are in energy, the more strongly they repel in the pair channel.

I label two levels $\xi,\xi'$ by $x=\ln(1/|\xi|\tau)$ and $y=\ln(1/|\xi'|\tau)$. For a pair wave function even in $\xi$, I may average over the relative sign of $\xi$ and $\xi'$, which turns the logarithm into

$$\min(x,y)-\tfrac12\ln\!\left(1-e^{-2|x-y|}\right).$$

The second term integrates over $x-y$ to the constant $\pi^2/12$, whereas the first integrates to order $L^2$. To logarithmic accuracy, then,

$$K(x,y)=\gamma_0+a^2\min(x,y).\tag{2}$$

### Removing energy shells

In the Cooper ladder an intermediate pair in a level $\xi$ carries the weight $\tanh(\xi/2T)/2\xi$. For $|\xi|\gg T$, the two signs of $\xi$ together give a shell $l<x<l+dl$ the weight $dl$. The hyperbolic tangent ends this logarithmic range at $l=\ln(1/T\tau)$.

I remove the shells one after another, starting at $l=0$. Second-order perturbation theory in one shell changes the amplitude between the remaining levels by

$$\delta K_l(x,y)=-K_l(x,l)\,K_l(l,y)\,dl .$$

I claim that for $x,y\ge l$ the amplitude keeps the form

$$K_l(x,y)=\gamma(l)+a^2\left[\min(x,y)-l\right].$$

By (2) this is true at $l=0$, with $\gamma(0)=\gamma_0$. If it is true at $l$, then $K_l(x,l)=\gamma(l)$ for every remaining $x$. The change is then the constant $-\gamma^2dl$, and the form survives. Matching the constant terms before and after the step gives

$$\gamma(l+dl)-a^2(l+dl)=\gamma(l)-a^2l-\gamma^2dl,$$

which is the renormalisation-group equation

$$\frac{d\gamma}{dl}=\frac t2-\gamma^2 .\tag{3}$$

### Locating the instability

Equation (3) has an unstable fixed point at $\gamma=-a$ and a stable one at $\gamma=+a$. If $|\gamma_0|<a$, the coupling flows to $+a$, and if $|\gamma_0|=a$ it stays at $-a$. In neither case does the ladder diverge.

If $|\gamma_0|>a$, the attraction $w=-\gamma$ obeys $dw/dl=w^2-a^2$ and reaches infinity at

$$l_c=\int_{|\gamma_0|}^\infty\frac{dw}{w^2-a^2}=\frac1a\operatorname{artanh}\frac{a}{|\gamma_0|}.$$

The transition occurs when the temperature lets the flow run that far, so $l_c=\ln(1/T_c\tau)$. At $a\to0$ the integral is $1/|\gamma_0|$, and by definition it must then equal $L$. Hence $\gamma_0=-1/L$ and

$$\ln\frac{T_c}{T_{c0}}=L-l_c=L-\frac1a\operatorname{artanh}(aL),$$

which is (1).

## Route 2: charge fluctuations and a linear gap equation

Here I use neither eigenstates nor a running coupling. I compute how a weak pair amplitude changes the free energy of the Coulomb fluctuations, and then find the temperature at which the normal state stops being a minimum.

### Density response of a weakly paired film

I start from the Usadel theory of a diffusive superconductor. Its variable is a matrix $Q$ in Nambu space and in the Matsubara frequencies $\varepsilon=\pi T(2n+1)$, with $Q^2=1$. In a potential energy $\varphi$ with bosonic components $\varphi_\omega$, the free-energy density is

$$f=\pi\nu T\,\mathrm{Tr}\!\left[\frac D4(\nabla Q)^2-(H+i\varphi)Q\right]-\nu\sum_\omega|\varphi_\omega|^2 .$$

Here $H=\varepsilon\sigma_3+\Delta_\varepsilon\sigma_1$, with Pauli matrices $\sigma_i$, and $\varphi$ has the elements $\varphi_{\varepsilon-\varepsilon'}$ times the unit Nambu matrix. The last term represents the static compressibility $2\nu$. The real, even function $\Delta_\varepsilon$ is a trial field that sets the pair amplitude.

At $\varphi=0$ the stationary solution $Q_0$ is diagonal in frequency, with blocks

$$Q_\varepsilon=\sigma_3\cos\theta_\varepsilon+\sigma_1\sin\theta_\varepsilon,\qquad \cos\theta_\varepsilon=\frac{\varepsilon}{E_\varepsilon},\qquad \sin\theta_\varepsilon=\frac{\Delta_\varepsilon}{E_\varepsilon},$$

where $E_\varepsilon=(\varepsilon^2+\Delta_\varepsilon^2)^{1/2}$. Thus $H=EQ_0$ and $\theta_{-\varepsilon}=\pi-\theta_\varepsilon$. From here on a prime marks a quantity taken at $\varepsilon'$.

To second order I write $Q=Q_0+X-\tfrac12Q_0X^2$, with $X$ anticommuting with $Q_0$. At wave vector $q$ the trace term of $f$ gains

$$\pi\nu T\sum_{\varepsilon\varepsilon'}\left[\tfrac14(z+E+E')\,\mathrm{tr}\,X_{\varepsilon\varepsilon'}X_{\varepsilon'\varepsilon}-i\varphi_{\varepsilon-\varepsilon'}\,\mathrm{tr}\,X_{\varepsilon'\varepsilon}\right].$$

The part of the unit matrix that obeys the constraint on $X$ is $P_{\varepsilon\varepsilon'}=\tfrac12(1-Q_\varepsilon Q_{\varepsilon'})$. It satisfies

$$\mathrm{tr}\,P_{\varepsilon\varepsilon'}=\mathrm{tr}\,P_{\varepsilon\varepsilon'}P_{\varepsilon'\varepsilon}=1-\cos(\theta-\theta').$$

The stationary point is $X_{\varepsilon\varepsilon'}=2i\varphi_{\varepsilon-\varepsilon'}P_{\varepsilon\varepsilon'}/(z+E+E')$. Substituting it, I find the second-order energy $-\tfrac12\sum_\omega\Pi\,|\varphi_\omega|^2$, with

$$\Pi(q,\omega)=2\nu\left[1-\pi T\sum_\varepsilon b\right],\qquad b=\frac{1-\cos(\theta-\theta')}{z+E+E'},\qquad \varepsilon'=\varepsilon-\omega .\tag{4}$$

In the normal state $b=2/(z+|\omega|)$ for the $|\omega|/2\pi T$ terms in which $\varepsilon$ and $\varepsilon'$ have opposite signs, and $b=0$ for the rest. This gives $\Pi_N=2\nu z/(z+|\omega|)$.

### The Coulomb cost of pairing

In the random-phase approximation the charge fluctuations contribute

$$f_C=\frac T2\sum_\omega\int\frac{dz}{4\pi D}\ln(1+V_0\Pi).$$

For $V_0\Pi_N\gg1$, a small change $\delta\Pi$ changes the logarithm by $\delta\Pi/\Pi_N$.

I expand (4) to second order in the angles. From now on $\varepsilon$ and $\varepsilon'$ denote the positive magnitudes of the two frequencies, with $s=\varepsilon+\varepsilon'$ and $m=\min(\varepsilon,\varepsilon')$, and I use $E\simeq\varepsilon(1+\theta^2/2)$. Frequencies of opposite sign have $|\omega|=s$ and

$$\delta b_{\rm opp}=-\frac{(\theta+\theta')^2}{2(z+s)}-\frac{\varepsilon\theta^2+\varepsilon'\theta'^2}{(z+s)^2}.$$

Frequencies of equal sign have $|\omega|=s-2m$ and

$$\delta b_{\rm eq}=\frac{(\theta-\theta')^2}{2(z+s)}.$$

Each case occurs twice in the double sum, so

$$\delta f_C=-\frac{T^2}{4D}\sum_{\varepsilon,\varepsilon'>0}\int\frac{dz}{z}\left[(z+s)\,\delta b_{\rm opp}+(z+s-2m)\,\delta b_{\rm eq}\right].$$

At large $z$ the squares $\theta^2$ and $\theta'^2$ cancel between the two cases, and the cross terms add:

$$\delta f_C=\frac{T^2}{4D}\sum_{\varepsilon,\varepsilon'>0}\int\frac{dz}{z}\left[2\theta\theta'+\frac{N}{z+s}\right],\qquad N=m(\theta-\theta')^2+\varepsilon\theta^2+\varepsilon'\theta'^2 .\tag{5}$$

The integral diverges at $z\to0$, where the potential is uniform. A uniform potential can be removed by a time-dependent phase of the electron operators. The phase of $\Delta$ would follow that transformation, but my expansion holds it fixed. I therefore take as a premise that the modes with $z<s$ contribute no large logarithm, and I integrate from $s$ to $1/\tau$. In this range $\Pi_N\ge\nu$, so $V_0\Pi_N\gg1$ follows from $\nu V_0\gg1$.

The first term of (5) gives $2\theta\theta'\ln(1/s\tau)$. To bound the second, suppose that $\theta_\varepsilon$ is positive and does not increase with $\varepsilon$, while $\varepsilon\theta_\varepsilon$ does not decrease. I check this on the solution below. Each of the three terms of $N$ is then at most $s\theta\theta'$. Since

$$\int_s^\infty\frac{dz}{z(z+s)}=\frac{\ln2}{s},$$

the second term gives at most $3\theta\theta'\ln2$. It carries no large logarithm, and I drop it. Replacing $s$ by $\max(\varepsilon,\varepsilon')$ changes the remaining logarithm by at most $\ln2$.

### Stability of the normal state

Two further terms make up the free energy at given angles. The frequency term of $H$ costs $4\pi\nu T\sum_{\varepsilon>0}\varepsilon(1-\cos\theta)$, and the pair coupling contributes $\nu\gamma_0(2\pi T\sum_{\varepsilon>0}\sin\theta)^2$. To second order the total is

$$\delta f=2\pi\nu T\sum_{\varepsilon>0}\varepsilon\theta^2+\nu(2\pi T)^2\sum_{\varepsilon,\varepsilon'>0}\left[\gamma_0+\frac{1}{8\pi^2\nu D}\ln\frac{1}{\tau\max(\varepsilon,\varepsilon')}\right]\theta\theta' .$$

The coefficient of the logarithm is $1/(8\pi^2\nu D)=t/2=a^2$, found here without using Route 1.

The normal state becomes unstable when this quadratic form acquires a zero mode. I vary it with respect to $\theta_\varepsilon$ and put $\Delta_\varepsilon=\varepsilon\theta_\varepsilon$. Now $x=\ln(1/\varepsilon\tau)$, $y=\ln(1/\varepsilon'\tau)$ and $\Lambda=\ln(1/T\tau)$, and to logarithmic accuracy $2\pi T\sum_{\varepsilon'>0}1/\varepsilon'$ becomes $\int_0^\Lambda dy$. The zero mode obeys

$$\Delta(x)=-\gamma_0\int_0^\Lambda\Delta(y)\,dy-a^2\int_0^x y\,\Delta(y)\,dy-a^2x\int_x^\Lambda\Delta(y)\,dy .\tag{6}$$

Differentiating once and then again, I get

$$\frac{d\Delta}{dx}=-a^2\int_x^\Lambda\Delta(y)\,dy,\qquad \frac{d^2\Delta}{dx^2}=a^2\Delta .$$

The first relation makes the slope vanish at $x=\Lambda$, so

$$\Delta(x)\propto\cosh\left[a(\Lambda-x)\right].$$

For this solution $d\ln\Delta/d\ln\varepsilon=a\tanh[a(\Lambda-x)]$ lies between $0$ and $a<1$. Hence $\varepsilon\theta_\varepsilon$ does not decrease and $\theta_\varepsilon$ does not increase, as the bound on $N$ required.

What remains of (6) is its value at $x=0$:

$$\cosh(a\Lambda)=\frac{|\gamma_0|}{a}\sinh(a\Lambda).$$

At $a\to0$ this gives $\Lambda=1/|\gamma_0|$, so again $|\gamma_0|=1/L$. At finite $a$ the condition is

$$\tanh\left(a\ln\frac1{T_c\tau}\right)=aL .$$

It has one root for $aL<1$ and none for $aL\ge1$. The root is $\ln(1/T_c\tau)=a^{-1}\operatorname{artanh}(aL)$, and subtracting it from $L$ gives (1).

## Consequences

The series of the inverse hyperbolic tangent turns (1) into

$$\ln\frac{T_c}{T_{c0}}=-\frac{tL^3}{6}-\frac{t^2L^5}{20}-\dots$$

Every term is negative, so the first-order estimate $T_c^{(1)}=T_{c0}\exp(-tL^3/6)$ lies above the full result.

The transition temperature vanishes at $aL=1$, that is, at

$$t_c=\frac2{L^2},\qquad g_c=\frac{L^2}{2\pi},\qquad R_c=\frac{2\pi}{L^2}\,\frac{h}{e^2}.$$

With $aL=\sqrt{g_c/g}$ and with units restored, (1) takes the form

$$\frac{k_BT_c\tau}{\hbar}=\left(\frac{\sqrt g-\sqrt{g_c}}{\sqrt g+\sqrt{g_c}}\right)^{\sqrt{\pi g/2}}.$$

As $g$ approaches $g_c$ from above, this expression behaves as $[(g-g_c)/4g_c]^{L/2}$.

For numbers I take a model film of the TiN kind, with the assumed values $T_{c0}$ = 5 K and $\tau$ = 5 fs, both held fixed while $R_\square$ varies. The results belong to this model and are not data on TiN. They are $L$ = 5.72, $g_c$ = 5.21 and $R_c$ = 4950 Ω, and the following temperatures.

| $R_\square$ (Ω) | $g$ | $aL$ | $T_c$ from (1) (K) | $T_c^{(1)}$ (K) |
|---|---|---|---|---|
| 500 | 51.6 | 0.318 | 4.07 | 4.12 |
| 1000 | 25.8 | 0.449 | 3.22 | 3.40 |
| 2000 | 12.9 | 0.635 | 1.77 | 2.31 |
| 3000 | 8.60 | 0.778 | 0.725 | 1.58 |
| 4000 | 6.45 | 0.899 | 0.136 | 1.07 |

Equation (6) requires the integral operator with kernel $\gamma_0+a^2\min(x,y)$ to have the eigenvalue $-1$ at the transition. For $R_\square$ = 2000 Ω the flow of Route 1 diverges at $l_c$ = 6.76. On that interval, discretised at the midpoints of 60 equal cells, the lowest eigenvalue of the operator is -1.000.

## What each route assumes

**Both routes.**

- The film is homogeneous, and diffusion is two-dimensional for all $Dq^2<1/\tau$.
- Screening is strong, $\nu V_0\gg1$. This makes the coefficient of the logarithm $t/2$, whatever the strength of $V_0$.
- The remaining interactions enter through one coupling $\gamma_0$, independent of frequency below $1/\tau$ and independent of disorder. Diffusive corrections to them are omitted.
- The parameter $t$ is small and is held constant over the whole energy range. At the threshold, $t_c=2/L^2$ is small because $L\gg1$.
- $T_c$ is the temperature of the linear instability of a spatially uniform pair amplitude. Vortices and fluctuations of that amplitude are omitted, so $g_c$ marks the end of this instability.
- The cutoff $1/\tau$ is defined up to a factor of order one, which shifts $L$ by a constant. From (1), $\partial\ln(T_c/T_{c0})/\partial L=-g_c/(g-g_c)$ at fixed $g$, so the sensitivity to this factor grows without bound at the threshold.

**Route 1.**

- The eigenfunctions are real, and each pair-hopping element is replaced by its disorder average.
- The interaction is reduced to pair hopping. Shifts and lifetimes of the one-electron levels are omitted.
- Screening is static from the outset.
- The Cooper ladder is summed with a sharp thermal cutoff, and its divergence is identified with the transition.

**Route 2.**

- The Usadel functional describes the film, which requires $g\gg1$ and frequencies below $1/\tau$.
- The Coulomb fluctuations are treated in the random-phase approximation, and their free energy is added to first order at given angles $\theta_\varepsilon$.
- The phase of the pair field is held fixed, and the modes with $Dq^2<\varepsilon+\varepsilon'$ are taken to give no large logarithm.
- Matsubara sums are replaced by integrals over the logarithm of the frequency.

Route 2 supports two of the premises of Route 1 within the range it retains. Its dynamically screened interaction, $1/\Pi_N=(z+|\omega|)/2\nu z$, tends to the static value $1/2\nu$ for $z\gg|\omega|$, and that is the range which produces the logarithm. Its terms in $\theta^2$ and $\theta'^2$, which correct the one-electron part of the free energy, cancel at large $z$ in (5) and leave the pair-hopping term $\theta\theta'$ to carry the logarithm.